**Exchange pair counts and rotated orbitals for silicon**

The program tests how symmetry reduces the ordered pairs (k,q) in the exchange energy of silicon on a Gamma-centred 4x4x4 mesh. Here k is the outer point, q the inner point, R a point operation, and F(k,q) the exchange contribution traced over four valence bands. The counts are 4096 pairs without symmetry, 512 with the outer point reduced, and 154 when little groups are also used; 90 of the 154 need a rotated orbital. The program asserts that explicit enumeration agrees with fixed-point counting, and that F(Rk,Rq) = F(k,q) for all 48 operations and all pairs. It also asserts that rotated orbitals reproduce the exchange blocks from independent diagonalization, and that dropping the fractional-translation phase does not. The 4096-, 512- and 154-pair sums all give -45.03 eV per cell, while star weights on both points give a wrong value that depends on which point represents each star, -73.02 eV for the representatives used here. At Gamma, star weights preserve the mean exchange of the threefold valence top but can split it. The splitting also depends on the representatives and is 1.66 eV for those used here. The orbitals come from an empirical pseudopotential model, so the energies illustrate the symmetry and are not predictions for real silicon.

## Program and output

```python
"""Exchange k-point pairs for silicon on a Gamma-centred 4x4x4 mesh.

Result under test: 64*64 ordered pairs (k,q) reduce to 8*64 when the outer
point k is restricted to one point per star. The inner sum over q must still
cover the full zone, with orbitals rotated by the space group {R|t}, because
the pair trace F obeys F(Rk,Rq) = F(k,q) but not F(k,Rq) = F(k,q).
Symbols: A, B = direct and reciprocal primitive vectors (rows, units a and
2 pi/a); f = fractional k point; p = k+G (units 2 pi/a); c = plane-wave
coefficients; u = periodic orbital part on a grid; omega = screening parameter.
Exchange is short-range, erfc(omega r)/r, at full strength, in eV.
"""
import itertools
import numpy as np
from scipy import constants, fft, integrate, special

BOHR = constants.physical_constants["Bohr radius"][0] * 1e10
HARTREE = constants.physical_constants["Hartree energy in eV"][0]
A = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
B = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
a_angstrom = 5.43
a = a_angstrom / BOHR
unit = 2 * np.pi / a
volume = a**3 / 4
omega = 0.11
form_factor_ry = {3: -0.21, 8: 0.04, 11: 0.08}
NB = 4
CUT, GRID = 16.0, 12


def kernel(q2):
    """Fourier transform of erfc(omega r)/r as a function of Q squared."""
    safe = np.where(q2 < 1e-12, 1.0, q2)
    value = -4 * np.pi * np.expm1(-safe / (4 * omega**2)) / safe
    return np.where(q2 < 1e-12, np.pi / omega**2, value)


def hamiltonian(p):
    g = np.rint(p[:, None] - p[None]).astype(int)
    shell = (g**2).sum(-1)
    h = np.zeros(shell.shape)
    for s, value in form_factor_ry.items():
        h += 0.5 * value * (shell == s)
    h *= np.cos(np.pi / 4 * g.sum(-1))
    return h + np.diag(0.5 * unit**2 * (p**2).sum(1))


G_BOX = np.array(list(itertools.product(range(-6, 7), repeat=3)))


def solve(f, cut):
    p = (f + G_BOX) @ B
    p = p[(p**2).sum(1) <= cut + 1e-9]
    e, c = np.linalg.eigh(hamiltonian(p))
    return p, e, c[:, :NB]


def to_grid(f, p, c, n):
    g = np.rint(p @ A.T - f).astype(int) % n
    box = np.zeros((NB, n, n, n), complex)
    box[:, g[:, 0], g[:, 1], g[:, 2]] = c.T
    return fft.ifftn(box, axes=(1, 2, 3)) * n**3


def exchange_blocks(fk, uk, fq, uq, n):
    """4x4 exchange matrix at k from each q; V_x(k) is the mean over q."""
    g = np.array(list(itertools.product(range(n), repeat=3)))
    qf = (fk - fq)[:, None] + g
    qf = qf - n * np.rint(qf / n)
    v = kernel(((qf @ B)**2).sum(-1) * unit**2)
    m = fft.fftn(uq.conj()[:, None] * uk[None, :, None],
                 axes=(3, 4, 5), overwrite_x=True) / n**3
    m = m.reshape(len(fq), NB, NB, n**3)
    m *= np.sqrt(v)[:, None, None]
    m = m.reshape(len(fq), NB, NB * n**3)
    return -HARTREE / volume * (m.conj() @ m.transpose(0, 2, 1))


# Kernel against radial quadrature of its definition
for q in (0.2, 0.7):
    ref = integrate.quad(lambda r: 4 * np.pi * special.erfc(omega * r)
                         * np.sin(q * r) / q, 0, 70, limit=300)[0]
    assert abs(ref - kernel(np.array(q * q))) < 1e-6 * abs(ref)

# Space group: 48 signed permutations, each with its translation t
atoms = np.array([[1, 1, 1], [-1, -1, -1]]) / 8
ops, shifts = [], []
for order in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.zeros((3, 3), int)
        R[range(3), order] = signs
        found = []
        for i in (0, 1):
            t = atoms[i] - R @ atoms[0]
            miss = B @ (R @ atoms[1] + t - atoms[1 - i])
            if np.allclose(miss, np.rint(miss)):
                found.append(t)
        assert len(found) == 1
        ops.append(R)
        shifts.append(found[0])
n_ops = len(ops)
n_frac = sum(not np.allclose(B @ t, np.rint(B @ t)) for t in shifts)

# Action on the mesh, stars and counts
mesh = np.array(list(itertools.product(range(4), repeat=3)))
fk_all = mesh / 4
nk = len(mesh)
perm = []
for R in ops:
    image = (mesh @ np.rint(A @ R @ B.T).astype(int).T) % 4
    perm.append(image @ np.array([16, 4, 1]))
perm = np.array(perm)
star = perm.min(0)
irr, weight = np.unique(star, return_counts=True)
fixed = (perm == np.arange(nk)).sum(1)
fixed_sq = np.array([(g[g] == np.arange(nk)).sum() for g in perm])
assert fixed.sum() == n_ops * len(irr)

ka, qa = np.divmod(np.arange(nk * nk), nk)
forward = (perm[:, ka] * nk + perm[:, qa]).min(0)
swapped = (perm[:, qa] * nk + perm[:, ka]).min(0)
pair_rep, pair_size = np.unique(forward, return_counts=True)
n_orbits = len(pair_rep)
n_swap = len(np.unique(np.minimum(forward, swapped)))
assert n_orbits * n_ops == (fixed**2).sum()
assert n_swap * 2 * n_ops == (fixed**2).sum() + fixed_sq.sum()

little_order, inner_count, need_rotation = [], [], 0
for k in irr:
    little = perm[perm[:, k] == k]
    label = little.min(0)
    little_order.append(len(little))
    inner_count.append(len(np.unique(label)))
    need_rotation += len(set(label) - set(label[irr]))
assert sum(inner_count) == n_orbits
assert need_rotation == n_orbits - len(irr)**2

classes = {}
for R, count in zip(ops, fixed):
    det = round(np.linalg.det(R))
    trace = det * np.trace(R)
    diagonal = np.count_nonzero(R - np.diag(np.diag(R))) == 0
    name = {3: "identity", 0: "120 deg", 1: "90 deg",
            -1: "180 deg cube axis" if diagonal else "180 deg face diag"}
    full = name[trace] + ("" if det == 1 else " x inversion")
    classes.setdefault(full, []).append(int(count))
assert all(len(set(v)) == 1 for v in classes.values())

# Independent diagonalization at all mesh points
states = [solve(f, CUT) for f in fk_all]
gap_gamma = (states[0][1][NB] - states[0][1][NB - 1]) * HARTREE
gap_min = min(s[1][NB] - s[1][NB - 1] for s in states) * HARTREE
assert gap_min > 0.5
u_all = np.array([to_grid(f, s[0], s[2], GRID)
                  for f, s in zip(fk_all, states)])
blocks = np.array([exchange_blocks(fk_all[k], u_all[k], fk_all, u_all, GRID)
                   for k in range(nk)])
F = np.trace(blocks, axis1=2, axis2=3).real

# One pair by explicit plane-wave sums, without a Fourier grid
k0, q0 = 6, 27
pk, pq = states[k0][0], states[q0][0]
diff = np.rint(4 * (pk[:, None] - pq[None])).astype(int).reshape(-1, 3)
uniq, inverse = np.unique(diff, axis=0, return_inverse=True)
v_direct = kernel((uniq**2).sum(1) / 16 * unit**2)
direct = 0.0
for i in range(NB):
    for j in range(NB):
        prod = np.outer(states[k0][2][:, i], states[q0][2][:, j]).ravel()
        m_direct = np.bincount(inverse.ravel(), weights=prod)
        direct -= HARTREE / volume * (v_direct * m_direct**2).sum()
assert abs(direct - F[k0, q0]) < 1e-8

# Joint invariance for every operation and pair; failure if only q is rotated
joint_error = max(abs(F[np.ix_(g, g)] - F).max() for g in perm)
single_change = max(abs(F[:, g] - F).max() for g in perm)
assert joint_error < 1e-7 and single_change > 1.0
assert abs(F - F.T).max() < 1e-7

# Full-zone orbitals made from the stored ones, with and without the phase
u_rot, u_bare = np.empty_like(u_all), np.empty_like(u_all)
residual = 0.0
for q in range(nk):
    g = np.flatnonzero(perm[:, star[q]] == q)[0]
    p, e, c = states[star[q]]
    p_new = p @ ops[g].T
    c_new = c * np.exp(-2j * np.pi * (p_new @ shifts[g]))[:, None]
    defect = hamiltonian(p_new) @ c_new - c_new * e[:NB]
    residual = max(residual, abs(defect).max() * HARTREE)
    u_rot[q] = to_grid(fk_all[q], p_new, c_new, GRID)
    u_bare[q] = to_grid(fk_all[q], p_new, c, GRID)
assert residual < 1e-8
rot_error, bare_error = 0.0, 0.0
for k in irr:
    x = exchange_blocks(fk_all[k], u_all[k], fk_all, u_rot, GRID)
    rot_error = max(rot_error, abs(x - blocks[k]).max())
    x = exchange_blocks(fk_all[k], u_all[k], fk_all, u_bare, GRID)
    shift = np.trace(x.mean(0)).real / NB - F[k].mean() / NB
    bare_error = max(bare_error, abs(shift))
assert rot_error < 1e-7 and bare_error > 1e-2

# Energies per cell from the different pair lists
e_full = F.mean()
e_outer = (weight[:, None] * F[irr]).sum() / nk**2
e_orbit = (pair_size * F.ravel()[pair_rep]).sum() / nk**2
e_wrong = weight @ F[np.ix_(irr, irr)] @ weight / nk**2
assert abs(e_outer - e_full) < 1e-7 and abs(e_orbit - e_full) < 1e-7
assert abs(e_wrong - e_full) > 0.1
q_zero = -HARTREE * np.pi / omega**2 / (nk * volume)
q_zero_excess = NB * q_zero * ((weight**2).sum() - nk) / nk

# Star-weight shortcut for each outer point, and its range over choices
rows = []
for k in irr:
    true = F[k].mean() / NB
    short = weight @ F[k, irr] / nk / NB
    low = sum(w * F[k, star == s].min() for s, w in zip(irr, weight)) / nk / NB
    high = sum(w * F[k, star == s].max() for s, w in zip(irr, weight)) / nk / NB
    rows.append((true, short, low, high))
    if k == 0:
        assert max(abs(short - true), high - low) < 1e-7
    else:
        assert high - low > 0.1

# Threefold valence top at Gamma
top_true = np.linalg.eigvalsh(blocks[0].mean(0)[1:, 1:])
v_short = np.einsum("q,qij->ij", weight, blocks[0, irr]) / nk
top_short = np.linalg.eigvalsh(v_short[1:, 1:])
assert np.ptp(top_true) < 1e-7 and np.ptp(top_short) > 1e-2
assert abs(top_true.mean() - top_short.mean()) < 1e-7


def gamma_top(n_mesh, cut, n):
    """Mean exchange of the threefold valence top for another mesh or basis."""
    fq = np.array(list(itertools.product(range(n_mesh), repeat=3))) / n_mesh
    zero = np.zeros(3)
    p, _, c = solve(zero, cut)
    uk = to_grid(zero, p, c, n)
    total = np.zeros((NB, NB), complex)
    for start in range(0, len(fq), 64):
        part = fq[start:start + 64]
        uq = []
        for f in part:
            p, _, c = solve(f, cut)
            uq.append(to_grid(f, p, c, n))
        total += exchange_blocks(zero, uk, part, np.array(uq), n).sum(0)
    return np.trace(total[1:, 1:]).real / 3 / len(fq)


mesh_values = {n: gamma_top(n, CUT, GRID) for n in (2, 4, 6, 8)}
assert abs(mesh_values[4] - top_true.mean()) < 1e-7
larger_basis = gamma_top(4, 24.0, 14)

print(f"lattice constant: {a_angstrom:.2f} angstrom")
print(f"screening omega: {omega / BOHR:.4f} 1/angstrom")
for s, value in form_factor_ry.items():
    print(f"form factor, G^2={s} (2pi/a)^2: {value * HARTREE / 2:.3f} eV")
print(f"plane-wave cutoff: {CUT * unit**2 / 2 * HARTREE:.1f} eV")
print(f"plane waves at Gamma: {len(states[0][0])}")
print(f"direct gap at Gamma: {gap_gamma:.3f} eV")
print(f"smallest direct gap on mesh: {gap_min:.3f} eV")
print(f"operations: {n_ops}, with fractional translation: {n_frac}")
print("class: operations, mesh points fixed by each")
for name, values in classes.items():
    print(f"  {name}: {len(values)}, {values[0]}")
print(f"mesh points: {nk}, stars: {len(irr)}")
print(f"pairs, no symmetry: {nk * nk}")
print(f"pairs, outer point reduced: {len(irr) * nk}")
print(f"pairs, little groups also used: {n_orbits}")
print(f"  of these, needing a rotated orbital: {need_rotation}")
print(f"pairs, energy only, k-q exchange also used: {n_swap}")
print(f"band-pair densities: {nk * nk * NB**2} full, "
      f"{len(irr) * nk * NB**2} outer reduced")
print("4k | weight | little group | inner q | exchange per band (eV):")
print("   true, shortcut, lowest and highest shortcut")
for k, w, lo, ic, r in zip(irr, weight, little_order, inner_count, rows):
    print(f"  {tuple(mesh[k].tolist())} | {w} | {lo} | {ic} | "
          + ", ".join(f"{x:.3f}" for x in r))
print(f"largest F change, k and q rotated: {joint_error:.0e} eV")
print(f"largest F change, only q rotated: {single_change:.2f} eV")
print(f"rotated-orbital block error: {rot_error:.0e} eV")
print(f"largest band-average error, phase dropped: {bare_error:.3f} eV")
print(f"exchange energy per cell, 4096 pairs: {e_full:.4f} eV")
print(f"exchange energy per cell, 512 pairs: {e_outer:.4f} eV")
print(f"exchange energy per cell, pair orbits: {e_orbit:.4f} eV")
print(f"exchange energy per cell, false 8x8: {e_wrong:.4f} eV")
print(f"Q=0 term per band: {q_zero:.4f} eV")
print(f"Q=0 part of the 8x8 error: {q_zero_excess:.3f} eV")
print("Gamma top, full zone: " + ", ".join(f"{x:.4f}" for x in top_true) + " eV")
print("Gamma top, shortcut: " + ", ".join(f"{x:.4f}" for x in top_short) + " eV")
print("Gamma top, meshes 2,4,6,8: "
      + ", ".join(f"{x:.3f}" for x in mesh_values.values()) + " eV")
print(f"Gamma top, 4x4x4, cutoff {24 * unit**2 / 2 * HARTREE:.1f} eV: "
      f"{larger_basis:.3f} eV")
print("all good")
```

Output:

```
lattice constant: 5.43 angstrom
screening omega: 0.2079 1/angstrom
form factor, G^2=3 (2pi/a)^2: -2.857 eV
form factor, G^2=8 (2pi/a)^2: 0.544 eV
form factor, G^2=11 (2pi/a)^2: 1.088 eV
plane-wave cutoff: 81.6 eV
plane waves at Gamma: 65
direct gap at Gamma: 3.353 eV
smallest direct gap on mesh: 3.117 eV
operations: 48, with fractional translation: 36
class: operations, mesh points fixed by each
  identity: 1, 64
  180 deg cube axis x inversion: 3, 16
  180 deg cube axis: 3, 8
  identity x inversion: 1, 8
  180 deg face diag x inversion: 6, 16
  90 deg: 6, 4
  180 deg face diag: 6, 8
  90 deg x inversion: 6, 4
  120 deg: 8, 4
  120 deg x inversion: 8, 2
mesh points: 64, stars: 8
pairs, no symmetry: 4096
pairs, outer point reduced: 512
pairs, little groups also used: 154
  of these, needing a rotated orbital: 90
pairs, energy only, k-q exchange also used: 92
band-pair densities: 65536 full, 8192 outer reduced
4k | weight | little group | inner q | exchange per band (eV):
   true, shortcut, lowest and highest shortcut
  (0, 0, 0) | 1 | 48 | 8 | -11.116, -11.116, -11.116, -11.116
  (0, 0, 1) | 8 | 6 | 20 | -11.132, -15.431, -16.772, -9.086
  (0, 0, 2) | 4 | 12 | 13 | -11.385, -15.869, -15.869, -9.457
  (0, 1, 1) | 6 | 8 | 18 | -11.166, -15.889, -16.669, -9.018
  (0, 1, 2) | 24 | 2 | 40 | -11.295, -21.875, -21.875, -8.861
  (0, 1, 3) | 12 | 4 | 26 | -11.232, -17.620, -18.904, -8.941
  (0, 2, 2) | 3 | 16 | 13 | -11.485, -14.836, -14.836, -9.532
  (1, 2, 3) | 6 | 8 | 16 | -11.248, -15.676, -15.676, -8.971
largest F change, k and q rotated: 5e-13 eV
largest F change, only q rotated: 88.71 eV
rotated-orbital block error: 5e-14 eV
largest band-average error, phase dropped: 2.459 eV
exchange energy per cell, 4096 pairs: -45.0316 eV
exchange energy per cell, 512 pairs: -45.0316 eV
exchange energy per cell, pair orbits: -45.0316 eV
exchange energy per cell, false 8x8: -73.0228 eV
Q=0 term per band: -0.4087 eV
Q=0 part of the 8x8 error: -20.895 eV
Gamma top, full zone: -10.0905, -10.0905, -10.0905 eV
Gamma top, shortcut: -10.9771, -9.9758, -9.3187 eV
Gamma top, meshes 2,4,6,8: -11.799, -10.091, -9.940, -9.914 eV
Gamma top, 4x4x4, cutoff 122.4 eV: -10.202 eV
all good
```
